# Why a ballistic cross can show a negative bend resistance: a numerical check

```python
"""
Result under test: in a four-contact conductor (order 1,2,3,4 around the edge)
the bend resistance R_B = (V4-V3)/I, current in at 1 and out at 2, equals
    R12*(T41*T32 - T42*T31)/Delta,
    Delta = (T31+T32+T34)*(T41+T42+T43) - T34*T43 > 0,
and for a symmetric cross (h/2e^2)*(TT-TF)/(4*TT*(TT+TF)).
It can be negative while dissipation and two-terminal resistances are positive.
T_ij: transmission from contact j to i (spin excluded); TF: straight on;
TT: into one side arm; nu = k*W/pi: wire width W in half wavelengths.
Arrays hold contacts in the order left, top, right, bottom = 1, 2, 3, 4.
"""
import numpy as np
import scipy.constants as sc
import scipy.sparse as sp
from scipy.sparse.linalg import splu

rng = np.random.default_rng(7)
R0 = sc.h / (2 * sc.e**2)


def conductance(T):
    """Dimensionless conductance matrix from transmissions."""
    off = T - np.diag(np.diag(T))
    return np.diag(off.sum(axis=1)) - off


def voltages(G, source, drain):
    """Contact voltages for unit current, drain grounded."""
    keep = [i for i in range(len(G)) if i != drain]
    current = np.zeros(len(G))
    current[source] = 1.0
    V = np.zeros(len(G))
    V[keep] = np.linalg.solve(G[np.ix_(keep, keep)], current[keep])
    return V


def bend(G):
    V = voltages(G, 0, 1)
    return V[3] - V[2]


def two_terminal(G, i, j):
    return voltages(G, i, j)[i]


def symmetric_bend(TF, TT):
    return (TT - TF) / (4 * TT * (TT + TF))


def forward_turn(T):
    TF = (T[2, 0] + T[0, 2] + T[1, 3] + T[3, 1]) / 4
    TT = (T.sum() - np.trace(T) - 4 * TF) / 8
    return TF, TT


def mode_matching(nu, modes):
    """Transmissions of a sharp hard-wall cross, lengths in units of W."""
    n = np.arange(1, modes + 1)
    q = np.pi * n
    k2 = (np.pi * nu)**2
    kn = np.sqrt((k2 - q**2).astype(complex))
    D = np.diag((kn * np.cos(kn) / np.sin(kn)).real)
    X = np.diag((-kn / np.sin(kn)).real)
    M = 2 * np.outer(q, q) / (q[:, None]**2 + q[None, :]**2 - k2)
    s = (-1.0)**n
    row, col, both = s[:, None] * M, M * s, s[:, None] * M * s
    derivative = np.block([[D, row, X, -M],
                           [col, D, -both, X],
                           [X, -both, D, col],
                           [-M, X, row, D]])
    K = np.tile(kn, 4)
    count = int(np.sum(n < nu))
    cols = np.concatenate([a * modes + np.arange(count) for a in range(4)])
    rhs = np.zeros((4 * modes, 4 * count), complex)
    rhs[cols, np.arange(4 * count)] = 2j * K[cols]
    c = np.linalg.solve(np.diag(1j * K) - derivative, rhs)
    out = c[cols] - np.eye(4 * count)
    speed = K[cols].real
    S = np.sqrt(speed[:, None] / speed[None, :]) * out
    T = (abs(S)**2).reshape(4, count, 4, count).sum(axis=(1, 3))
    return T, count


def lattice_cross(nu, M):
    """Same junction from a lattice Green function with lead self-energies."""
    energy = (np.pi * nu / (M + 1))**2
    m = np.arange(1, M + 1)
    chi = np.sqrt(2 / (M + 1)) * np.sin(np.pi * np.outer(m, m) / (M + 1))
    cosine = 1 - (energy - 2 + 2 * np.cos(np.pi * m / (M + 1))) / 2
    phase = cosine + 1j * np.sqrt((1 - cosine**2).astype(complex))
    sigma = sp.csc_matrix((chi * (-phase)) @ chi.T)
    line = sp.diags([-np.ones(M - 1), 2 * np.ones(M), -np.ones(M - 1)],
                    [-1, 0, 1])
    one = sp.identity(M)
    A = energy * sp.identity(M * M) - sp.kron(line, one) - sp.kron(one, line)
    A = sp.csc_matrix(A, dtype=complex)
    r = np.arange(M)
    edges = [r, r * M + M - 1, (M - 1) * M + r, r * M]
    is_open = abs(cosine) < 1
    count = int(is_open.sum())
    B = np.zeros((M * M, 4 * count), complex)
    for a, edge in enumerate(edges):
        P = sp.csc_matrix((np.ones(M), (edge, r)), shape=(M * M, M))
        A = A - P @ sigma @ P.T
        B[edge, a * count:(a + 1) * count] = (
            chi[:, is_open] * np.sqrt(2 * phase[is_open].imag))
    S = 1j * B.T @ splu(sp.csc_matrix(A)).solve(B) - np.eye(4 * count)
    return (abs(S)**2).reshape(4, count, 4, count).sum(axis=(1, 3)), count


def trace_rays(path, radius, number):
    """Classical exit fractions for entry from the left; lengths in W.
    path: isotropic mean free path; radius: corner rounding radius."""
    h = 0.5 + radius
    pos = np.column_stack([np.full(number, -h), rng.random(number) - 0.5])
    sine = rng.uniform(-1, 1, number)
    d = np.column_stack([np.sqrt(1 - sine**2), sine])
    hits = np.zeros(4)
    while len(pos):
        wall = (h * np.sign(d) - pos) / d
        side = wall.min(axis=1)
        axis = wall.argmin(axis=1)
        free = path * rng.standard_exponential(len(pos))
        disc = np.full(len(pos), np.inf)
        centre = np.zeros_like(pos)
        if radius > 0:
            for cx in (-h, h):
                for cy in (-h, h):
                    rel = np.array([cx, cy]) - pos
                    b = (rel * d).sum(axis=1)
                    room = radius**2 - (rel**2).sum(axis=1) + b**2
                    t = b - np.sqrt(np.maximum(room, 0))
                    hit = (b > 0) & (room > 0) & (t < disc)
                    disc[hit] = t[hit]
                    centre[hit] = (cx, cy)
        leave = (side <= free) & (side <= disc)
        positive = d[np.arange(len(d)), axis] > 0
        lead = np.where(axis == 0, np.where(positive, 2, 0),
                        np.where(positive, 1, 3))
        hits += np.bincount(lead[leave], minlength=4)
        stay = ~leave
        reflect = (disc < free)[stay]
        step = np.minimum(free, disc)[stay]
        pos, d, centre = pos[stay], d[stay], centre[stay]
        pos = pos + step[:, None] * d
        angle = rng.uniform(0, 2 * np.pi, len(pos))
        new = np.column_stack([np.cos(angle), np.sin(angle)])
        if radius > 0:
            normal = (pos - centre) / radius
            mirror = d - 2 * (d * normal).sum(axis=1)[:, None] * normal
            new = np.where(reflect[:, None], mirror, new)
        d = new
    f = hits / number
    return f[2], (f[1] + f[3]) / 2, f[0]


# General theorem on random unitary scatterers (no time-reversal symmetry).
signs = []
for trial in range(200):
    Z = rng.normal(size=(12, 12)) + 1j * rng.normal(size=(12, 12))
    U = np.linalg.qr(Z)[0]
    T = (abs(U)**2).reshape(4, 3, 4, 3).sum(axis=(1, 3))
    G = conductance(T)
    V = voltages(G, 0, 1)
    delta = (T[2, 0] + T[2, 1] + T[2, 3]) * (T[3, 0] + T[3, 1] + T[3, 2])
    delta -= T[2, 3] * T[3, 2]
    formula = V[0] * (T[3, 0] * T[2, 1] - T[3, 1] * T[2, 0]) / delta
    assert abs(V[3] - V[2] - formula) < 1e-10
    W = rng.normal(size=4)
    power = W @ G @ W
    assert abs(power - 0.5 * (T * (W[:, None] - W)**2).sum()) < 1e-10
    assert power > 0
    assert min(two_terminal(G, i, j) for i in range(4)
               for j in range(4) if i != j) > 0
    assert V[1] <= min(V[2:]) and max(V[2:]) <= V[0]
    signs.append(V[3] < V[2])
assert 0 < sum(signs) < len(signs)

# Symmetric transmissions: bend resistance as a difference of resistances.
for trial in range(50):
    Y = rng.random((4, 4))
    G = conductance(Y + Y.T)
    diff = 0.5 * (two_terminal(G, 0, 2) + two_terminal(G, 1, 3)
                  - two_terminal(G, 0, 3) - two_terminal(G, 1, 2))
    assert abs(bend(G) - diff) < 1e-10

# Local planar conductors: random resistor grids never give a negative value.
size = 8
planar_min = np.inf
for trial in range(200):
    G = np.zeros((size**2, size**2))
    for x in range(size):
        for y in range(size):
            i = x * size + y
            for j, ok in ((i + size, x + 1 < size), (i + 1, y + 1 < size)):
                if ok:
                    g = np.exp(1.5 * rng.normal())
                    G[i, i] += g
                    G[j, j] += g
                    G[i, j] -= g
                    G[j, i] -= g
    mid = size // 2
    V = voltages(G, mid, mid * size + size - 1)
    ratio = (V[mid * size] - V[(size - 1) * size + mid]) / V[mid]
    planar_min = min(planar_min, ratio)
assert planar_min > -1e-10

# Classical fractions of the sharp cross by direct integration over rays.
grid = (np.arange(1000) + 0.5) / 1000
sine = 2 * grid - 1
landing = grid[:, None] + (sine / np.sqrt(1 - sine**2))[None, :]
ray_forward = np.mean((landing > 0) & (landing < 1))
cl_F, cl_T = np.sqrt(2) - 1, 1 - 1 / np.sqrt(2)
assert abs(ray_forward - cl_F) < 2e-3
cl_bend = symmetric_bend(cl_F, cl_T)

# Idealised mixing arms, which return equal populations in all modes, leave
# the bend resistance alone even when their reflections differ. Ordinary
# isotropic scattering in the arms is no such mixer and does change it.
P = np.array([[0, cl_T, cl_F, cl_T], [cl_T, 0, cl_T, cl_F],
              [cl_F, cl_T, 0, cl_T], [cl_T, cl_F, cl_T, 0]])
back = np.diag([0.2, 0.5, 0.35, 0.6])
G_bare = np.eye(4) - P
G_arms = G_bare @ np.linalg.solve(np.eye(4) - back @ P, np.eye(4) - back)
assert abs(bend(G_arms) - bend(G_bare)) < 1e-10
assert abs(bend(G_bare) - cl_bend) < 1e-10
assert two_terminal(G_arms, 0, 1) > two_terminal(G_bare, 0, 1)

# Quantum transmissions: two unrelated methods, then the many-mode limit.
T_mode, n_mode = mode_matching(2.5, 60)
T_latt, n_latt = lattice_cross(2.5, 49)
assert n_mode == n_latt
assert np.allclose(T_mode.sum(axis=0), n_mode, atol=1e-7)
assert np.allclose(T_latt.sum(axis=0), n_latt, atol=1e-7)
method_gap = abs(T_mode - T_latt).max()
assert method_gap < 0.05  # finite lattice spacing and re-entrant corners
many = np.linspace(39.5, 40.5, 21) + 0.00137
limit = np.mean([np.array(forward_turn(mode_matching(v, 100)[0])) / v
                 for v in many], axis=0)
# Edge diffraction and mode counting leave corrections of order 1/nu.
assert abs(limit[0] - cl_F) < 0.05 and abs(limit[1] - cl_T) < 0.05

# Worked example: rough typical GaAs-type two-dimensional electron gas.
width, density, mobility = 300e-9, 3e15, 100.0
mass, temperature, current = 0.067 * sc.m_e, 4.0, 20e-9
kF = np.sqrt(2 * np.pi * density)
EF = (sc.hbar * kF)**2 / (2 * mass)
kT = sc.k * temperature
free_path = sc.hbar * kF * mobility / sc.e
nuF = kF * width / np.pi


def thermal_transmission(samples, modes):
    u = (np.arange(samples) + 0.5) / samples
    energies = EF + kT * np.log((1 - u) / u)
    nus = width * np.sqrt(2 * mass * energies) / (sc.hbar * np.pi)
    Ts, counts = zip(*[mode_matching(v, modes) for v in nus])
    negative = np.mean([bend(conductance(t)) < 0 for t in Ts])
    return np.mean(Ts, axis=0), np.mean(counts), negative


T_ex, N_ex, negative_share = thermal_transmission(80, 120)
T_few = thermal_transmission(80, 60)[0]
T_dense = thermal_transmission(160, 60)[0]
assert np.allclose(T_ex.sum(axis=0), N_ex, atol=1e-6)
G_ex = conductance(T_ex)
TF, TT = forward_turn(T_ex)
RB = R0 * bend(G_ex)
R_adj = R0 * two_terminal(G_ex, 0, 1)
R_opp = R0 * two_terminal(G_ex, 0, 2)
mode_shift = RB - R0 * bend(conductance(T_few))
energy_shift = R0 * (bend(conductance(T_dense)) - bend(conductance(T_few)))
assert RB < 0 < R_opp < R_adj
assert abs(RB - R0 * symmetric_bend(TF, TT)) < 1e-5 * abs(RB)
assert abs(RB - (R_opp - R_adj)) < 1e-5 * abs(RB)
assert abs(mode_shift) < 0.1 * abs(RB)
assert abs(energy_shift) < 0.1 * abs(RB)

# Heat in each contact for energy-independent transmission: Fermi-function
# integral against the quadratic law. With the cross's real energy dependence,
# Peltier terms change the split to roughly +700, -220, +150 and +30 fW, so
# contact 2 is cooled; only the total is unaffected.
V_ex = current * R0 * voltages(G_ex, 0, 1)
T_off = T_ex - np.diag(np.diag(T_ex))
heat = (T_off * (V_ex[:, None] - V_ex)**2).sum(axis=1) / (2 * R0)
mu = sc.e * V_ex / kT
e_grid = np.linspace(-40, 40, 40001)
fermi = 1 / (1 + np.exp(e_grid[None, :] - mu[:, None]))
heat_int = np.zeros(4)
for i in range(4):
    flow = T_off[i] @ (fermi - fermi[i])
    heat_int[i] = (2 * kT**2 / sc.h * np.sum((e_grid - mu[i]) * flow)
                   * (e_grid[1] - e_grid[0]))
assert np.allclose(heat, heat_int, rtol=1e-4, atol=1e-20)
assert abs(heat.sum() - current**2 * R_adj) < 1e-6 * heat.sum()

# Classical effects of disorder inside the junction (clean arms) and of
# corner rounding.
number = 300000
clean = trace_rays(1e9, 0.0, number)
assert abs(clean[0] - cl_F) < 0.005
paths = [free_path / width, 3.0, 1.0, 0.3, 0.1]
disorder = [trace_rays(p, 0.0, number) for p in paths]
assert symmetric_bend(*disorder[0][:2]) < 0 < symmetric_bend(*disorder[-1][:2])
radii = [0.5, 1.0]
rounded = [trace_rays(1e9, r, number) for r in radii]
spread = cl_F + cl_T / 2 - (cl_F - cl_T)**2
mc_error = np.sqrt(spread / number) / (4 * cl_T * (cl_T + cl_F))

# Rough sizes of electron-electron scattering and nonparabolicity.
# The path is for an electron injected with excess energy kT into a cold gas;
# for thermal electrons at 4 K it is shorter, about 4 to 6 um.
# The mass change counts only the in-plane Fermi energy, not confinement.
gap, permittivity = 1.52 * sc.e, 12.9
bohr = 4 * np.pi * sc.epsilon_0 * permittivity * sc.hbar**2 / (mass * sc.e**2)
log_term = np.log(EF / kT) + np.log(4 / (bohr * kF)) + 0.5
rate = EF / (4 * np.pi * sc.hbar) * (kT / EF)**2 * log_term
ee_path = sc.hbar * kF / mass / rate
mass_change = 2 * (1 - mass / sc.m_e)**2 * EF / gap

print(f"arm width {width*1e9:.0f} nm, density {density*1e-4:.1e} cm^-2")
print(f"mobility {mobility*1e4:.1e} cm2/Vs, mass {mass/sc.m_e:.3f} m_e")
print(f"temperature {temperature:.1f} K, current {current*1e9:.0f} nA")
print(f"h/(2e^2) = {R0:.1f} ohm")
print(f"Fermi energy {EF/sc.e*1e3:.2f} meV, kT {kT/sc.e*1e3:.3f} meV")
print(f"Fermi wavelength {2*np.pi/kF*1e9:.1f} nm, nu = {nuF:.2f}")
print(f"mean open modes per arm {N_ex:.2f}")
print(f"TF = {TF:.3f}, TT = {TT:.3f}, reflection = {T_ex[0,0]:.3f}")
print(f"bend resistance {RB:.1f} ohm")
print(f"two-terminal adjacent {R_adj:.1f} ohm, opposite {R_opp:.1f} ohm")
print(f"(V4-V3)/(V1-V2) = {RB/R_adj:.4f}")
print("V1..V4 (microvolt):", " ".join(f"{v*1e6:.3f}" for v in V_ex))
print("heat in contacts 1..4 for energy-independent T_ij (fW):", " ".join(f"{q*1e15:.2f}" for q in heat))
print(f"total heat {heat.sum()*1e15:.2f} fW")
print(f"I*(V4-V3) = {current**2*RB*1e15:.2f} fW (not a power)")
print(f"share of thermal samples with R_B<0: {negative_share:.3f}")
print(f"R_B shift, 60 to 120 modes: {mode_shift:.2f} ohm")
print(f"R_B shift, 80 to 160 energies: {energy_shift:.2f} ohm")
print(f"classical TF/N {cl_F:.4f}, TT/N {cl_T:.4f}")
print(f"ray-grid TF/N {ray_forward:.4f}")
print(f"classical R_B: {cl_bend:.4f} h/(2e^2 N)")
print(f"classical R_B at example nu: {R0*cl_bend/nuF:.1f} ohm")
print(f"quantum near nu=40: TF/nu {limit[0]:.4f}, TT/nu {limit[1]:.4f}")
print(f"largest T gap, lattice vs modes, nu=2.5: {method_gap:.4f}")
for v in (1.5, 2.5, 4.5, 8.5):
    a, b = forward_turn(mode_matching(v, 100)[0])
    print(f"nu={v}: TF {a:.3f}, TT {b:.3f}, "
          f"R_B {R0*symmetric_bend(a, b):.0f} ohm (0 K)")
print(f"random scatterers with R_B<0: {sum(signs)} of {len(signs)}")
print(f"smallest planar-grid (V4-V3)/(V1-V2): {planar_min:.2e}")
print(f"mean free path {free_path*1e6:.2f} um = {paths[0]:.1f} widths")
print("classical ray tracing, clean arms, R_B in h/(2e^2 N):")
for p, f in zip(paths, disorder):
    print(f"path/W {p:.1f}: TF/N {f[0]:.3f}, TT/N {f[1]:.3f}, "
          f"R_B {symmetric_bend(*f[:2]):.4f}")
for r, f in zip(radii, rounded):
    print(f"corner radius/W {r:.1f}: TF/N {f[0]:.3f}, TT/N {f[1]:.3f}, "
          f"R_B {symmetric_bend(*f[:2]):.4f}")
print(f"statistical error of clean sharp-cross R_B, from TT-TF alone: {mc_error:.4f}")
print(f"electron-electron path, excess energy kT in a cold gas, rough: {ee_path*1e6:.0f} um")
print(f"nonparabolic mass change from in-plane energy, rough: {100*mass_change:.1f} %")
print(f"e(V1-V2)/kT = {sc.e*V_ex[0]/kT:.3f}")
print("checks complete")
```

It prints:

```
arm width 300 nm, density 3.0e+11 cm^-2
mobility 1.0e+06 cm2/Vs, mass 0.067 m_e
temperature 4.0 K, current 20 nA
h/(2e^2) = 12906.4 ohm
Fermi energy 10.72 meV, kT 0.345 meV
Fermi wavelength 45.8 nm, nu = 13.11
mean open modes per arm 12.62
TF = 5.308, TT = 3.524, reflection = 0.268
bend resistance -184.9 ohm
two-terminal adjacent 1646.1 ohm, opposite 1461.2 ohm
(V4-V3)/(V1-V2) = -0.1123
V1..V4 (microvolt): 32.923 0.000 18.311 14.612
heat in contacts 1..4 for energy-independent T_ij (fW): 237.68 237.68 91.55 91.55
total heat 658.46 fW
I*(V4-V3) = -73.97 fW (not a power)
share of thermal samples with R_B<0: 1.000
R_B shift, 60 to 120 modes: -0.19 ohm
R_B shift, 80 to 160 energies: 0.68 ohm
classical TF/N 0.4142, TT/N 0.2929
ray-grid TF/N 0.4142
classical R_B: -0.1464 h/(2e^2 N)
classical R_B at example nu: -144.2 ohm
quantum near nu=40: TF/nu 0.4117, TT/nu 0.2841
largest T gap, lattice vs modes, nu=2.5: 0.0029
nu=1.5: TF 0.697, TT 0.138, R_B -15691 ohm (0 K)
nu=2.5: TF 0.879, TT 0.508, R_B -1701 ohm (0 K)
nu=4.5: TF 1.763, TT 1.078, R_B -720 ohm (0 K)
nu=8.5: TF 3.456, TT 2.211, R_B -320 ohm (0 K)
random scatterers with R_B<0: 89 of 200
smallest planar-grid (V4-V3)/(V1-V2): 3.81e-02
mean free path 9.04 um = 30.1 widths
classical ray tracing, clean arms, R_B in h/(2e^2 N):
path/W 30.1: TF/N 0.407, TT/N 0.293, R_B -0.1386
path/W 3.0: TF/N 0.337, TT/N 0.297, R_B -0.0532
path/W 1.0: TF/N 0.238, TT/N 0.295, R_B 0.0906
path/W 0.3: TF/N 0.101, TT/N 0.254, R_B 0.4224
path/W 0.1: TF/N 0.035, TT/N 0.169, R_B 0.9732
corner radius/W 0.5: TF/N 0.407, TT/N 0.250, R_B -0.2401
corner radius/W 1.0: TF/N 0.405, TT/N 0.229, R_B -0.3042
statistical error of clean sharp-cross R_B, from TT-TF alone: 0.0016
electron-electron path, excess energy kT in a cold gas, rough: 35 um
nonparabolic mass change from in-plane energy, rough: 1.2 %
e(V1-V2)/kT = 0.096
checks complete
```
